Dear colleague,

Your tilt scan of the floating substrate in the argon magnetron plasma fixes two unknowns: the electron temperature in front of the substrate, and the angle $\delta$ between the magnetic field and the substrate surface when the holder scale reads zero. The values below are made for this exercise and rounded as data are. At scale reading $\theta_i$, $W_i$ is the potential at the entrance of the magnetic presheath minus the wall potential, and $D_i$ is the potential at the entrance of the Debye sheath minus the wall potential.

\begin{center}
\begin{tabular}{cccc}
$i$ & $\theta_i$ (degrees) & $W_i$ (V) & $D_i$ (V)\\ \hline
1 & 1.0 & 14.1 & 4.3\\
2 & 3.0 & 14.0 & 6.2\\
3 & 8.0 & 14.0 & 8.5
\end{tabular}
\end{center}

Each potential difference has an independent standard error $\sigma=$ 0.1 V, rounding included. The scale readings are taken as free of error, so the angle between field and surface is $\psi_i=\theta_i+\delta$. Angles in the formulas are in radians.

\textbf{Premises.} The layer is steady, uniform along the wall, and free of collisions and ionisation. The magnetic field $B$ is uniform and $0<\psi<\pi/2$. The ions are singly charged and cold, with mass $M=$ 39.948 amu, and they enter along the field with speed $U$. The Debye length is much smaller than the ion gyroradius, and the electron gyroradius is much smaller than every length over which the potential varies. The wall absorbs all charges, emits none and draws no net current. I write $\tau=k_{\mathrm B}T_e/e$ for the electron temperature in volts, $m$ for the electron mass and $c_s=\sqrt{e\tau/M}$ for the Bohm speed. The potential $\phi$ is zero at the presheath entrance, where the density is $n_0$. In the presheath the density is taken as $n=n_0e^{\phi/\tau}$, which neglects the electrons missing from the reflected stream.

\textbf{The entrance condition.} Let $x$ point normally into the wall and $y$ along the tangential part of the field, so that $\mathbf B=B(s,c,0)$ with $s=\sin\psi$ and $c=\cos\psi$. With ion velocity $(u,v,w)$, $\Omega=eB/M$ and primes for $d/dx$, the momentum equations are
\begin{equation}
uu'=-\frac{e}{M}\phi'-\Omega c\,w,\qquad uv'=\Omega s\,w,\qquad uw'=\Omega(cu-sv).
\label{eq:mom}
\end{equation}
Flux conservation, $nu=n_0Us$, and the density law give $\phi'/\tau=n'/n=-u'/u$. The first equation becomes
\begin{equation}
\left(u-\frac{c_s^2}{u}\right)u'=-\Omega c\,w .
\label{eq:normal}
\end{equation}
Small departures from the entering stream $(Us,Uc,0)$, proportional to $e^{\kappa x}$, obey three linear equations. For $\kappa\neq0$ their determinant vanishes when
\begin{equation}
\kappa^2=\Omega^2\,\frac{U^2-c_s^2}{U^2\,(c_s^2-U^2s^2)} .
\label{eq:kappa}
\end{equation}
The stream enters with normal speed $Us<c_s$, so the denominator is positive. If $U<c_s$, $\kappa$ is imaginary and the departures oscillate without fading away from the wall. A layer that joins smoothly to the uniform plasma therefore needs $U\ge c_s$, which is the Chodura condition. I take its marginal form, $U=c_s$, as a further premise.

\textbf{From the entrance to the Debye sheath.} At $U=c_s$ the linear rate is zero, so the full equations must show that the layer exists. Let $q=u/c_s$, $\hat v=v/c_s$ and $\hat w=w/c_s$. Eliminating $w$ between (\ref{eq:normal}) and the second equation of (\ref{eq:mom}), then integrating from the entrance, gives the first relation below. Conservation of energy gives the second:
\begin{equation}
\hat v=\frac{2-s(q+1/q)}{c},\qquad
\hat w^2=1+2\ln\frac{q}{s}-q^2-\hat v^2 .
\label{eq:path}
\end{equation}
Differentiation yields
\begin{equation}
\frac{d\hat w^2}{dq}=\frac{2(1-q^2)}{q^2}\,g,\qquad
g=q-\frac{s}{c}\hat v,\qquad
\frac{dg}{dq}=\frac{1-s^2/q^2}{c^2}.
\end{equation}
Both $\hat w^2$ and $g$ vanish at the entrance, $q=s$. For $q>s$ the last derivative is positive, hence $g>0$, and $\hat w^2$ grows from zero up to $q=1$. The third equation of (\ref{eq:mom}) reads $uw'=\Omega c\,c_s g$, which selects $w>0$. Equation (\ref{eq:normal}) then gives $u'>0$ as long as $u<c_s$. The normal speed thus rises from $c_ss$ to $c_s$, where $u'$ diverges. There the quasi-neutral solution ends and the Debye sheath begins.

The conserved flux is $n_0c_ss$ at the entrance and $n_1c_s$ at the Debye sheath, so $n_1/n_0=s$. The drop across the magnetic presheath is therefore
\begin{equation}
W-D=\tau\ln\frac{1}{\sin\psi}.
\label{eq:mps}
\end{equation}

\textbf{The floating wall.} Magnetised electrons follow the field lines, and those with parallel energy above $eW$ reach the wall. I take the incoming half of their distribution as Maxwellian, normalised to the density $n_0$. Their flux along the field is
\begin{equation}
n_0\int_{\sqrt{2eW/m}}^{\infty}v_\parallel\sqrt{\frac{m}{2\pi e\tau}}\;e^{-mv_\parallel^2/(2e\tau)}\,dv_\parallel
=n_0\sqrt{\frac{e\tau}{2\pi m}}\;e^{-W/\tau}.
\end{equation}
Projection on the wall multiplies this by $\sin\psi$. The ion flux $n_0c_s\sin\psi$ carries the same factor, so it cancels in the current balance:
\begin{equation}
W=\Lambda\tau,\qquad \Lambda=\frac12\ln\frac{M}{2\pi m}.
\label{eq:total}
\end{equation}
Subtraction of (\ref{eq:mps}) leaves the Debye-sheath drop
\begin{equation}
D=\tau\left(\Lambda+\ln\sin\psi\right)=\tau\ln\frac{\sin\psi}{\sin\psi_*},\qquad
\sin\psi_*=\sqrt{\frac{2\pi m}{M}} .
\label{eq:debye}
\end{equation}
The total drop does not depend on the tilt. Tilting the surface toward the field moves the drop from the Debye sheath into the magnetic presheath, until at $\psi_*=$ 0.532 degrees no Debye sheath is left.

\textbf{Inference of the temperature.} Your three values of $W_i$ differ pairwise by less than $\sqrt2\,\sigma$, the standard error of a difference, in accord with (\ref{eq:total}). Their mean is $\bar W=$ 14.03 V, with standard error $\sigma_W=\sigma/\sqrt3$. For argon $\Lambda=$ 4.679, and
\begin{equation}
\tau=\frac{\bar W}{\Lambda},\qquad \sigma_\tau=\frac{\sigma_W}{\Lambda}.
\end{equation}
The result is $\tau=$ 2.999 V with standard error 0.012 V.

\textbf{Inference of the angle.} Solving (\ref{eq:debye}) for each tilt gives
\begin{equation}
\psi_i=\arcsin\exp\left[-\Lambda\left(1-\frac{D_i}{\bar W}\right)\right],\qquad
\delta_i=\psi_i-\theta_i .
\end{equation}
With $t_i=\tan\psi_i$, the differential of this formula is
\begin{equation}
d\psi_i=\frac{t_i}{\tau}\left(dD_i-D_i\,\frac{d\bar W}{\bar W}\right).
\label{eq:dpsi}
\end{equation}
To first order in the errors, the standard error of a single offset is
\begin{equation}
\sigma_i=\frac{t_i}{\tau}\sqrt{\sigma^2+D_i^2\,\frac{\sigma_W^2}{\bar W^2}} .
\end{equation}
The factor $t_i$ makes the same voltage error cost less angle at grazing incidence. The results, in degrees, are as follows.

\begin{center}
\begin{tabular}{cccc}
$i$ & $\psi_i$ & $\delta_i$ & $\sigma_i$\\ \hline
1 & 2.23 & 1.23 & 0.08\\
2 & 4.21 & 1.21 & 0.15\\
3 & 9.09 & 1.09 & 0.32
\end{tabular}
\end{center}

The three offsets share the error of $\bar W$, so their differences need their own variance. From (\ref{eq:dpsi}),
\begin{equation}
\mathrm{var}(\delta_i-\delta_j)=\frac{1}{\tau^2}\left[(t_i^2+t_j^2)\sigma^2+(t_iD_i-t_jD_j)^2\frac{\sigma_W^2}{\bar W^2}\right].
\end{equation}
The second offset differs from the first by 0.02 degrees, with standard error 0.16 degrees. The third differs from the first by 0.14 degrees, with standard error 0.33 degrees. Both differences lie within one standard error, so a single $\delta$ describes the scan.

I combine the offsets as $\hat\delta=\sum_i w_i\delta_i$ with $\sum_i w_i=1$. The errors of the $D_i$ contribute $\sigma^2\sum_i w_i^2t_i^2/\tau^2$ to the variance. This sum is smallest when $w_it_i^2$ is the same for all $i$, which gives
\begin{equation}
w_i=\frac{1}{A\,t_i^2},\qquad A=\sum_j\frac{1}{t_j^2},\qquad K=\sum_j\frac{D_j}{t_j}.
\end{equation}
The weights are computed once from the data and then held fixed. Summing (\ref{eq:dpsi}) with these weights yields
\begin{equation}
\tau\,d\hat\delta=\sum_i w_it_i\,dD_i-\frac{K}{A}\,\frac{d\bar W}{\bar W},\qquad
\sigma_\delta^2=\frac{1}{\tau^2}\left[\frac{\sigma^2}{A}+\frac{K^2}{A^2}\frac{\sigma_W^2}{\bar W^2}\right].
\label{eq:ddelta}
\end{equation}
Your data give $\hat\delta=$ 1.22 degrees with standard error 0.07 degrees.

\textbf{What the two parameters imply.} The Debye sheath vanishes at the scale reading $\theta_*=\psi_*-\hat\delta$. This reading is negative: it lies 0.69 degrees beyond the zero of your scale. Its standard error is $\sigma_\delta$, because $\psi_*$ contains the two masses alone.

At scale reading zero a Debye sheath therefore remains. Its predicted drop is
\begin{equation}
D_0=\tau\left(\Lambda+\ln\sin\hat\delta\right).
\end{equation}
The errors of $\tau$ and $\hat\delta$ are correlated through $\bar W$, so I return to the data themselves. With $d\tau/\tau=d\bar W/\bar W$ and (\ref{eq:ddelta}),
\begin{equation}
dD_0=\cot\hat\delta\sum_i w_it_i\,dD_i+\left(D_0-\frac{K}{A}\cot\hat\delta\right)\frac{d\bar W}{\bar W},
\end{equation}
\begin{equation}
\sigma_{D_0}^2=\frac{\sigma^2}{A}\cot^2\hat\delta+\left(D_0-\frac{K}{A}\cot\hat\delta\right)^2\frac{\sigma_W^2}{\bar W^2}.
\end{equation}
This gives $D_0=$ 2.49 V with standard error 0.16 V. A reading of $D$ at scale zero will test the inference with a datum that did not enter it.

Beyond $\theta_*$, where $0<\psi<\psi_*$, equation (\ref{eq:debye}) would make $D$ negative, and the ions no longer attain $u=c_s$ before the wall. The current balance still sets the total drop to $\Lambda\tau$, now wholly within the quasi-neutral layer. The density at the wall is then $n_0e^{-\Lambda}=n_0\sin\psi_*$, and flux conservation gives the normal ion speed there:
\begin{equation}
u_{\mathrm{wall}}=c_s\,\frac{\sin\psi}{\sin\psi_*}<c_s .
\end{equation}

The ion energy at the substrate is the same on both sides of $\psi_*$. The magnetic force does no work, so an ion arrives with its entrance energy $e\tau/2$ plus $e\bar W$, together 15.5 eV for your plasma. Within these premises, tilting the holder changes the direction of ion impact and leaves its energy unchanged.

With best regards,

Your colleague in theory